# The interface theorem and the half electron at LaAlO3/SrTiO3

**Q.** The half electron per cell at LaAlO3/SrTiO3 is read off from layer charges $0,0,+1,-1$, but covalent layers carry no integer charge. What does "the charge of an interface" even mean?

**A.** It is what makes the macroscopic field jump. Use Hartree atomic units, electron charge $-1$, and Gauss's law $\nabla\cdot\mathbf E=4\pi\rho$. Crystal A lies at negative $z$, crystal B at positive $z$, with periods $c_A$, $c_B$ and a common lateral cell of area $S$. Let $f(z)$ be zero far left, rise linearly to 1 over one period $[z_0,z_0+c_A]$ deep in A, stay at 1 across the interface, and fall linearly over one period $[z_1,z_1+c_B]$ deep in B. Define $Q=\int\rho f\,d^3r$ over one lateral cell, nuclei included. The planar averages obey $\bar E'=4\pi\bar\rho$, and an integration by parts, with no boundary term because $f$ vanishes outside, gives

$$Q=\frac{S}{4\pi}\int\bar E'f\,dz=-\frac{S}{4\pi}\int\bar Ef'\,dz=\frac{S}{4\pi}\left(\langle E\rangle_B-\langle E\rangle_A\right),$$

since $f'=1/c_A$ and $-1/c_B$ on the ramps. The brackets are averages over one period. On the left ramp $\partial f/\partial z_0=-1/c_A$, so $\partial Q/\partial z_0$ is $-1/c_A$ times the charge of one bulk period, which is zero. A sharp cut lacks this property.

**Q.** The density near the junction depends on local chemistry. Why should bulk properties fix any part of $Q$?

**A.** They do under three assumptions: a mean-field one-electron Hamiltonian $H$ of finite range, laterally periodic, equal to the bulk $H_A$ and $H_B$ outside an interface region; a Fermi level lying in a gap of $H$, $H_A$ and $H_B$ at every lateral wavevector $\mathbf k_\parallel$; and, for now, no macroscopic field in either bulk. Fix $\mathbf k_\parallel$, so that the problem is one-dimensional, and use a localised basis $|a\rangle$ at heights $z_a$ common to the three Hamiltonians (a grid, or orbitals with the absent ones decoupled at high energy). The electrons give $-\mathrm{Tr}\,\mathcal Pf$, averaged over $\mathbf k_\parallel$, with $\mathcal P$ the projector on occupied states, spin included.

First, $\mathcal P$ forgets the interface exponentially fast, by the Combes-Thomas estimate. The operator $H_\kappa=e^{\kappa z}He^{-\kappa z}$ differs from $H$ by elements $H_{ab}(e^{\kappa(z_a-z_b)}-1)$, whose norm $\beta(\kappa)$ vanishes as $\kappa\to0$ because the range is finite. Take a contour around the occupied spectra at distance at least $\delta$ from all three spectra, and let $G=(\zeta-H)^{-1}$ on it, so that $\|G\|\le1/\delta$. For $\beta<\delta$ the series $(\zeta-H_\kappa)^{-1}=G\sum_m[(H_\kappa-H)G]^m$ converges with norm at most $1/(\delta-\beta)$. Its elements are $e^{\kappa(z_a-z_b)}G_{ab}$, and either sign of $\kappa$ is allowed, so $|G_{ab}|\le e^{-\kappa|z_a-z_b|}/(\delta-\beta)$. The resolvent identity gives

$$\mathcal P-\mathcal P_A=\frac{1}{2\pi i}\oint G\,(H-H_A)\,G_A\,d\zeta .$$

The factor $H-H_A$ vanishes inside A. An element with index $b$ at depth $d_b$ in A therefore carries $e^{-\kappa d_b}$, and $e^{-\kappa(d_a+d_b)}$ if both indices lie in A; the intermediate sums are geometric series.

**Q.** That makes the density bulk-like on the ramps. Where does polarisation enter?

**A.** Through Wannier functions localised along $z$. Write bulk states as $e^{ikz}u_{nk}$ with $k=k_z$. The conjugation above continues $k$ to complex values, so the bulk projector $P_k$ is analytic for $|\mathrm{Im}\,k|<\kappa$. Solve $\partial_ku_n=(\partial_kP_k)u_n$ from an orthonormal occupied frame at $k=0$. Differentiating $P^2=P$ and multiplying by $P$ on both sides gives $P(\partial P)P=0$, which keeps the frame occupied and orthonormal. After one zone the states $e^{ikz}u_{nk}$ return rotated by a unitary matrix $e^{i\Theta}$, and multiplying the frame by $e^{-i\Theta kc/2\pi}$ makes them periodic in $k$ without spoiling analyticity. Then

$$w_{nj}(z)=\frac{c}{2\pi}\int_0^{2\pi/c}e^{ik(z-jc)}u_{nk}\,dk$$

are orthonormal translates that span the occupied space, and shifting the $k$ contour off the real axis shows exponential decay. Using $ze^{ikz}=-i\partial_ke^{ikz}$ and integrating by parts, with no boundary term by periodicity, $zw_{n0}=(c/2\pi)\int e^{ikz}\,i\partial_ku_{nk}\,dk$. States of different $k$ are orthogonal, so the centre is $\bar z_n=(c/2\pi)\int\langle u_n|i\partial_ku_n\rangle dk$. On a fine mesh $\ln\det\langle u_{mk}|u_{n,k+dk}\rangle\approx dk\sum_n\langle u_n|\partial_ku_n\rangle=-i\,dk\sum_n\langle u_n|i\partial_ku_n\rangle$, hence

$$\sum_n\bar z_n=-\frac{c}{2\pi}\,\mathrm{Im}\ln\prod_k\det\langle u_{mk}|u_{n,k+dk}\rangle .$$

A unitary mixing at any $k$ cancels between neighbouring determinants, so every admissible set of $w$ has this sum up to the branch of the logarithm, a multiple of $c$. The formal polarisation is the dipole per volume of nuclei $Z_I$ at $z_I$ and charges $-1$ at the centres,

$$SP=\frac1c\Big(\sum_IZ_Iz_I-\sum_n\bar z_n\Big)\pmod 1 .$$

Assigning an integer charge to the next cell changes $SP$ by an integer, so the quantum of $P$ is $1/S$.

**Q.** A Wannier function is an extended cloud, and $f$ has kinks. You cannot replace a cloud by a point.

**A.** For a single function you cannot; for a periodic family you can. Let $f_\uparrow$ be the rising ramp continued as 1 to the right, and sum over $j\le J$ with cell $J$ between the ramp and the interface, far from both. With $w=w_{n0}$ normalised,

$$\sum_{j\le J}\left[\langle w_{nj}|f_\uparrow|w_{nj}\rangle-f_\uparrow(\bar z+jc)\right]=\int|w(s)|^2\int_{\bar z}^{s}\sum_{j\le J}f_\uparrow'(t+jc)\,dt\,ds .$$

The ramp is one half-open period long, so one of the points $t+jc$ lies on it, and the inner sum is $1/c$ unless $t$ is so negative that this point has $j>J$, where $|w|^2$ is exponentially small. The right side becomes $\int|w|^2(s-\bar z)\,ds/c=0$ by the definition of the centre.

Now weigh point charges. For a family at $x+jc_A$, $j\le J$, let $j_0$ label the member on the ramp. It has weight $(x+j_0c_A-z_0)/c_A$, the $J-j_0$ members to its right have weight 1, and the total is $x/c_A-z_0/c_A+J$. Multiply by the charge and sum over the nuclei and centres of a neutral cell: the last two terms cancel and $+SP_A$ remains. In B take $j\ge J'$ with $j_1$ on the falling ramp. The $j_1-J'$ members to its left have weight 1, it has weight $1-(x+j_1c_B-z_1)/c_B$, and the total is $1-J'+z_1/c_B-x/c_B$. The neutral cell gives $-SP_B$.

**Q.** Between $J$ and $J'$ the electrons belong to neither bulk. Why should they not carry a fraction?

**A.** Let $\Pi_A=\sum_{n,j\le J}|w^A_{nj}\rangle\langle w^A_{nj}|$, $\Pi_B$ likewise for $j\ge J'$, $\Pi=\Pi_A+\Pi_B$ and $R=\mathcal P-\Pi$. Expanding the square with $\mathcal P^2=\mathcal P$,

$$R^2-R=(1-\mathcal P)\Pi+\Pi(1-\mathcal P)+(\Pi^2-\Pi).$$

Since $\mathcal P_Aw^A=w^A$, one has $(1-\mathcal P)\Pi_A=\sum(\mathcal P_A-\mathcal P)|w^A_{nj}\rangle\langle w^A_{nj}|$. Each term has rank one and trace norm $\|(\mathcal P_A-\mathcal P)w^A_{nj}\|$, exponentially small in the depth of cell $j$, and the sum over $j$ is geometric. The last bracket is $\Pi_A\Pi_B+\Pi_B\Pi_A$, built from overlaps across the whole gap between $J$ and $J'$. So the eigenvalues $\lambda$ of $R$ obey $\sum|\lambda(\lambda-1)|\le\eta$ with $\eta$ exponentially small. The farther of 0 and 1 is at least $1/2$ from $\lambda$, so the distance to the nearer is at most $2|\lambda(\lambda-1)|$, and $\mathrm{Tr}\,R$ lies within $2\eta$ of an integer $N_R$. Left of cell $J$, write $R=(\mathcal P-\mathcal P_A)+(\mathcal P_A-\Pi_A)-\Pi_B$, where the middle term holds the functions with $j>J$. All three diagonals decay to the left, so the trace converges and $\mathrm{Tr}\,R(1-f)$ is exponentially small; the right side is alike. The nuclei between the two blocks have $f=1$ and integer total $Z_R$. Adding the pieces at one $\mathbf k_\parallel$,

$$Q(\mathbf k_\parallel)=S\,[P_A(\mathbf k_\parallel)-P_B(\mathbf k_\parallel)]+M(\mathbf k_\parallel),\qquad M=Z_R-N_R ,$$

up to terms that vanish as the ramps recede.

**Q.** An average of integers over $\mathbf k_\parallel$ need not be an integer.

**A.** Here the gap at every $\mathbf k_\parallel$ is used. It makes $\mathcal P$, and so $Q(\mathbf k_\parallel)$, continuous. Choose the branch of each Berry phase continuously; the choice closes periodically on the lateral zone when the Chern numbers vanish, which is assumed. Then $M$ is continuous and integer, hence constant, and the average is the interface theorem,

$$Q=S\,(P_A-P_B)_z\pmod 1 .$$

With vacuum as B it becomes $\sigma=\mathbf P\cdot\mathbf n$ modulo $1/S$ for outward normal $\mathbf n$. The area $S$ is that of the actual interface cell.

If an interface band inside the bulk gap crosses the Fermi level, the one-dimensional problem is still gapped off the Fermi contour, and $M$ drops by one on entering the region where that level is filled. The average is then $Q=S(P_A-P_B)+M-n_{\rm free}$, with $n_{\rm free}$ the filled fraction of the zone summed over bands and spins, which can take any value. If a bulk is metallic there are no localised $w$ and the argument fails.

**Q.** Now the oxides. To get one half you will surely return to La$^{3+}$ and Al$^{3+}$.

**A.** No ionic picture is needed. Take a cubic or tetragonal ABO3 cell of height $c$ with an AO plane at $z=0$ and a BO2 plane at $c/2$, spin-degenerate and without spin-orbit coupling. The mirror $z\to-z$ leaves $\mathbf k_\parallel$ fixed and maps the occupied space on itself, so the mirrored Wannier functions are another admissible set. For one spin $\sum\bar z\equiv-\sum\bar z$ modulo $c$, so $\sum\bar z/c$ is $0$ or $1/2$ modulo 1, and two equal spins give an integer. The nuclei remain:

$$SP\equiv\tfrac12(Z_B+2\cdot8)\equiv\tfrac12Z_B\pmod 1 .$$

Titanium has $Z=22$ and aluminium $Z=13$, so $SP\equiv0$ for SrTiO3 and $1/2$ for LaAlO3. With the origin on the BO2 plane, also a mirror, $SP\equiv(Z_A+8)/2$, which is $23\equiv0$ for Sr (38) and $65/2\equiv1/2$ for La (57). The value $1/2$ respects the mirror because $1/2\equiv-1/2$. Any insulating $1\times1$ (001) interface of the two therefore has $Q\equiv1/2$ when both bulks are field-free, and it cannot be neutral. A perturbation that keeps the gap and either the mirror $z\to-z$ or inversion, such as spin-orbit coupling or centrosymmetric octahedral tilts turned on gradually, confines $P$ to a discrete set while changing it continuously, so $P$ stays put; a tilt may enlarge $S$, however.

**Q.** Show me a covalent case where the layers are far from integers.

**A.** Take a Slater-Koster model of the two perovskites with lattice constant $a$ and round chosen parameters; it borrows their structure and valences and is not a first-principles calculation. On-site energies in Ha are 0 for O 2p, 0.2 and 0.25 for Ti $t_{2g}$ and $e_g$, 0.35 and 0.55 for Al 3s and 3p. The $(\sigma,\pi)$ hoppings in Ha are $(0.02,-0.005)$ for O-O, $(-0.08,0.04)$ for Ti-O, scaled as $(a/2r)^{3.5}$ with bond length $r$, and $(0.12,-0.03)$ for Al-O $pp$, with 0.1 for $sp$. Cores are Sr $+2$, La $+3$, Ti $+4$, Al $+3$, O $+4$; each differs from $Z$ by an even number, and a pair of electrons on a site at $0$ or $a/2$ shifts $SP$ by an integer. Nine bands per spin are filled. There is no Hartree term, so both bulks are field-free by construction. $Q$ comes from the density of a periodic 12+12 superlattice on a $6\times6$ lateral mesh, $P$ from bulk Berry phases; the values are in the numerical output below.

The gap between the highest filled and lowest empty level on this mesh is 0.1535 Ha; the mesh omits the zone centre and edge, so this is an upper bound on the true gap. The bulk layers carry $\pm0.4024$ (SrO, TiO2) and $\pm1.2525$ (LaO, AlO2), so by layer charges SrTiO3 would look polar. The Berry phases give $SP\equiv0$ and $1/2$, with a SrTiO3 centre sum per spin of $0$ modulo $a$ from the AO origin and $a/2$ from the BO2 origin. With SrTiO3 as A, the TiO2/LaO interface has $Q=+0.5000$, tested to $10^{-4}$ at each mesh point, and on average for shifted ramps and for the field jump of the charged sheets. The AlO2/SrO interface has $-0.5000$ by neutrality of the period.

The arithmetic shows how. Sharp cuts placed before an AO layer on each side enclose $+0.0750$; moving the right cut past one LaO layer gives $+1.3274$. Let the left ramp cover the first enclosed SrO and TiO2 layers with weights $x$ and $x+1/2$. Relative to weight 1 the change is $(x-1)\,0.4024-(x-\tfrac12)\,0.4024=-0.2012$. Let the right ramp cover the next LaO and AlO2 layers with weights $y$ and $y-1/2$, which adds $1.2525/2=0.6263$. The sum $0.0750-0.2012+0.6263=0.5001$ is one half within the rounding of its terms. Half the difference of bulk layer charges gives 0.425, and the redistribution at the junction supplies the other 0.075, the net of an excess $1.3319-1.2525=0.0794$ in the interfacial LaO layer and about $-0.004$ in the other layers, of which $-0.0019$ in the interfacial TiO2.

Wannier counting also fixes the sign. If the centres sit on oxygen, as the printed SrTiO3 sums allow, the point-charge layers are $0,0,+1,-1$, and the falling ramp gives $y-(y-\tfrac12)=+\tfrac12$. The formal charges stand for cores plus Wannier centres, not for layer densities.

**Q.** One half is fixed by symmetry, so agreement may be cheap. Can the test fail?

**A.** Break the symmetry by moving every Ti by $u=0.02\,a$ along $+z$. The Berry phase gives $SP_A=0.1261$, against $4u/a=0.080$ for the moving core alone. The ratio $6.3$ is a finite-difference Born charge of this model; the excess over 4 is the shift of the centres towards $-z$. At $\mathbf k_\parallel=(0.3,0.7)/a$ the centre sum from real-space Wannier functions is $2.963864\,a$ and the Berry phase gives $-0.036136\,a$ modulo $a$. The superlattice density yields $Q=0.6261=0.1261+0.5$, and the two sides differ by at most $2.1\times10^{-9}$ e at any mesh point.

The intermediate steps are tested at that wavevector. Clouds and points differ by $1.6\times10^{-9}$ electrons per spin under the ramp and by $-0.1624$ under a sharp step placed at the foot of the ramp. In a 24+24 superlattice the eigenvalues of $R$ lie within $4.4\times10^{-7}$ of 0 or 1, and its trace around one interface is $144.00000$ per spin, nine states for each of the 16 cells left between the blocks. Averaged over the $6\times6$ mesh instead, the TiO2 charge of the undistorted superlattice deviates from that of a central layer by $1.9\times10^{-3}$, $3.1\times10^{-5}$, $1.9\times10^{-6}$ and $1.0\times10^{-7}$ e in the first four layers. Random on-site shifts within $\pm0.03$ Ha in the two interface cells, laterally periodic, change atomic charges by up to 0.038 e and leave $Q=0.5000$ at each of the three wavevectors of the reduced $4\times4$ mesh.

**Q.** A charge of one half makes the field jump, yet you assumed no field on either side. Is the theorem not self-contradictory?

**A.** In a self-consistent system the two field-free bulks require $Q=0$, so something must give, and one option is a field. In a finite stack whose potential drop is smaller than the gap the system stays gapped, and to first order in the field the density away from the interfaces is periodic. The counting then holds with displaced centres, $P\to P(E)$. A field $F$ along $+z$ adds $+Fz$ to the electron energy. First-order theory gives $\delta\psi_v=\sum_c\psi_cFz_{cv}/(\varepsilon_v-\varepsilon_c)$, with $c$ empty and $v$ filled, so $\delta\langle z\rangle=-2F\sum|z_{cv}|^2/(\varepsilon_c-\varepsilon_v)$; mixing among filled states leaves the density unchanged. From $H(k)_{ab}=H_{ab}e^{ik(z_b-z_a)}$ follows $\partial_kH=i[H,z]$, so $|z_{cv}|=|\langle c|\partial_kH|v\rangle|/(\varepsilon_c-\varepsilon_v)$. With charge $-1$ and two spins the dipole per cell is $\alpha F$,

$$\alpha=4\Big\langle\sum_{vc}\frac{|\langle c|\partial_kH|v\rangle|^2}{(\varepsilon_c-\varepsilon_v)^3}\Big\rangle_{\mathbf k}.$$

Impose $+F$ in SrTiO3 and $-F$ in LaAlO3 at clamped ions. Then $\delta Q=[\alpha_SF-(-\alpha_LF)]/a$. With $F=0.002$ Ha/(e$a$) this is $(0.9063+0.2532)\times0.002=0.002319$ e, and the density gives 0.002319 e (tested to 1% of $\delta Q$).

Equating the Gauss form of $Q$ with the theorem, and defining $D=\langle E\rangle+4\pi P$ with the formal $P$,

$$D_B-D_A=\frac{4\pi}{S}\,(M-n_{\rm free}).$$

For TiO2/LaO with full O 2p bands choose the branch $SP_A=0$, $SP_B=-1/2$ at zero field, for which $M=0$. In linear response $D_A=\epsilon_AE_A$ and $D_B=\epsilon E_B-2\pi/S$, so

$$\epsilon E_B-\epsilon_AE_A=\frac{4\pi}{S}\left(\tfrac12-n_{\rm free}\right).$$

Half an electron per cell is the amount that lets both fields vanish.

**Q.** Does that half electron have to be a metal?

**A.** In a $1\times1$ cell with ideal nuclei and centrosymmetric field-free bulks it does, since a gapped interface has half-integer $Q$. Three model cases on the interfacial Ti $d_{xy}$ level, shifted by hand, show the options. Lowering it by 0.2 Ha for one spin on every Ti, which places it among the O 2p bands, and filling one more band of that spin leaves, on a $4\times4$ mesh, a gap of 0.1193 Ha (again an upper bound) and $Q=-0.5000$: one quantum down, and still charged. Lowering it by 0.08 Ha for both spins and filling a quarter of a $4\times4$ mesh sets $n_{\rm free}=2\times\tfrac14=0.50$. That filling is chosen; what is tested is that the valence bands still give $+0.5000$ and that the carriers lie where $f=1$, so the total is zero to $10^{-4}$ e.

The third case doubles the lateral cell. The bound charge per $2\times1$ cell is $2\times\tfrac12=1\equiv0$, and the quantum per $1\times1$ area is $1/2$. Lowering the level by 0.2 Ha for one spin on alternate Ti and filling it gives, at one wavevector of a 10+10 superlattice, a gap of 0.1453 Ha and $Q=0$ to the tested $10^{-3}$ e. That gap is an upper bound; sampled over the lateral zone of a 5+5 superlattice it is about 0.115 Ha, still open, with $Q=0$ at every point. The half electron is present but fills a band. The single spin matters: a spin-degenerate band of the doubled cell holds two electrons and overshoots to $-1/2$ per $1\times1$ area. With all spins paired, replacing La by Sr on one interfacial site in two changes $Z_R-N_R$ by an odd integer per doubled cell and likewise permits neutrality. The theorem does not say which option has the lowest energy.

**Q.** And a film a few cells thick on a SrTiO3 substrate? Is the half electron there at once?

**A.** No. Take $N$ cells of LaAlO3 ending in AlO2, with $c=a$ and $S=a^2$. Its surface has bound charge $SP_B=-1/2$, so the film is neutral, and with no applied field and a substrate whose far surface is uncharged, $E_A=0$. With $n$ electrons per cell moved from the surface to the interface, $E_B=4\pi(\tfrac12-n)/(\epsilon a^2)$, pointing to the surface. The electron energy $+E_Bz$ rises outwards by

$$U=E_BNa=\frac{4\pi N}{\epsilon a}\left(\tfrac12-n\right).$$

Let $\Delta$ be the flat-band distance from the LaAlO3 valence top to the SrTiO3 conduction bottom. While $U<\Delta$ no transfer occurs, $n=0$, and the drop is $2\pi/(\epsilon a)$ per cell. It reaches $\Delta$ at $N_c=\epsilon a\Delta/2\pi$. Beyond that, transfer pins $U=\Delta$ if both bands accept charge at fixed energy, and solving for $n$,

$$n=\tfrac12-\frac{\epsilon a\Delta}{4\pi N}=\tfrac12\left(1-\frac{N_c}{N}\right).$$

Take rough sizes $a\approx7.4$ bohr, $\epsilon\approx25$ and $\Delta\approx0.12$ Ha (3.3 eV). The bound charge is $0.5/7.4^2=0.00913$ e/bohr², or $3.3\times10^{14}$ cm⁻² (0.52 C/m²). The field is $4\pi\times0.00913/25=0.00459$ a.u. (0.24 V/Å, about 24 MV/cm) and the drop per cell $0.00459\times7.4=0.0340$ Ha (0.92 eV). Then $N_c=25\times7.4\times0.12/2\pi=3.53$: three cells stay insulating with a field inside, and four transfer charge. At $N=4$, $n=\tfrac12(1-3.533/4)=0.058$; it is 0.28 at $N=8$, 0.41 at 20 and 0.48 at 100. An explicit sum over sheets $\pm1$ and $\mp n$ in a uniform dielectric reproduces these values as a test. Since $N_c$ is proportional to $\epsilon\Delta$, a change of 15% in this product moves it to 3.0 or 4.1. The rough inputs do not fix its second digit, so the onset at four cells and the value of $n$ at $N=4$ hold only for the inputs chosen. The estimate leaves out the finite density of states, a field-dependent $\epsilon$, strain and charged defects. The field is well above the few MV/cm at which thick oxide dielectrics typically break down, so in a real film defects or cation intermixing may compensate the bound charge before, or instead of, this band-to-band transfer. Within it, $n$ approaches one half as $1/N$ and reaches it at no finite thickness.

## Numbers as computed

```
on-site Ha: O p 0, Ti t2g/eg 0.2 0.25 , Al s/p 0.35 0.55
hops Ha: O-O (0.02, -0.005) Ti-O (-0.08, 0.04) Al-O sp 0.1 pp (0.12, -0.03)
superlattice 12+12 cells, 6x6 k mesh (4x4 for interface-band cases)
SrTiO3: Z_A=38 Z_B=22, nuclear S*P mod 1 = 0.0 e, model S*P mod 1 = 0.000000 e
LaAlO3: Z_A=57 Z_B=13, nuclear S*P mod 1 = 0.5 e, model S*P mod 1 = 0.500000 e
centre sum per spin mod 1, origin AO / BO2: 0.0000 / 0.5000 a
gap = 0.1535 Ha
bulk layers SrO +0.4024 TiO2 -0.4024 LaO +1.2525 AlO2 -1.2525 e
interface layers TiO2 -0.4043 LaO +1.3319 e
Q(TiO2/LaO) = +0.500000 e, Q(AlO2/SrO) = -0.500000 e
sharp cuts, both before AO: +0.0750 e; right cut after LaO: +1.3274 e
TiO2 deviation from bulk, layers 1-4: 1.9e-03 3.1e-05 1.9e-06 1.0e-07 e
averaged field jump *S/(4 pi) = 0.500000 e
random interface potential +-0.03 Ha: max atom change 0.0383 e, Q = +0.500000 e
Ti shift u = 0.02 a: S*P Berry = 0.126124 e, point-ion 4u = 0.080 e, SP/u = 6.306 e
polar case Q = +0.626124 e, max per-k error 2.1e-09 e
field +-0.002 Ha/(e a): alpha_S 0.9063, alpha_L 0.2532 e^2 a^2/Ha
dQ density 0.002319 e, (alpha_S+alpha_L)F 0.002319 e
spin-up dxy lowered 0.2 Ha on each interface Ti: gap 0.1193 Ha, Q = -0.500000 e
same on alternate Ti (2x1, 10+10 cells, one k): gap 0.1453 Ha, Q = 0.00000 e per 1x1
dxy lowered 0.08 Ha, metal: bound +0.500000 e, n_free 0.50, total 0.00000 e
k=(0.3,0.7)/a polar: centre sum real space 2.963864 a, Berry mod 1 -0.036136 a
smeared minus point charges: ramp 1.6e-09, sharp step -0.1624
remainder R (24+24 cells): eigenvalues within 4.4e-07 of 0 or 1, trace 144.00000
rough inputs: a = 7.4 bohr, eps = 25.0, Delta = 0.12 Ha (3.27 eV)
sigma0 = 0.009131 e/bohr^2 = 3.261e+14 cm^-2 = 0.522 C/m^2
field = 0.004590 a.u., drop per cell = 0.03396 Ha = 0.924 eV
critical thickness N_c = 3.533 cells
N = 4: transferred n = 0.0583 e per cell
N = 8: transferred n = 0.2792 e per cell
N = 20: transferred n = 0.4117 e per cell
N = 100: transferred n = 0.4823 e per cell
```
